# Why thin gate oxides shift less under ionising dose

**Why does a thin gate oxide show a smaller voltage shift than a thick one after the same ionising dose, and how much of the difference is due to electrons tunnelling into hole traps?**

## What happens to the charge

Take a SiO$_2$ film of thickness $L$ between a gate at $x=0$ and silicon at $x=L$, with the gate positive. Radiation creates electron–hole pairs throughout the film. Some recombine at once. The surviving electrons drift to the gate and the slower holes drift towards the silicon. Most holes leave, but a few are caught in traps, and their positive charge shifts the gate voltage at which the transistor turns on.

Thickness enters in four ways. A thin film contains less material, so fewer pairs are created in it. Its holes pass fewer traps, if traps fill the film uniformly. Its trapped charge lies closer to the gate, where a given charge shifts the voltage less. Finally, electrons from the gate and the silicon can tunnel a few nanometres into the oxide and neutralise trapped holes, and in a thin film those few nanometres are a large part of the whole.

The comparison below holds dose, dose rate, oxide field, trap density and capture cross-section fixed. A fixed field means that the gate voltage is scaled with thickness. The quantity studied is the shift due to trapped holes. Interface traps and radiation-induced leakage are separate effects.

## From charge to voltage

Let $n(x)$ be the density of trapped holes, $q$ the elementary charge and $\epsilon$ the oxide permittivity. At flat band there is no field in the silicon, so the oxide field $E$ vanishes at $x=L$. Integrating Poisson's equation $dE/dx=qn/\epsilon$ back from there gives

$$E(x)=-\frac{q}{\epsilon}\int_x^L n(x')\,dx'.$$

The gate potential relative to the silicon is the integral of $E$ from $0$ to $L$. In the double integral, a charge at $x'$ contributes for every $x$ between $0$ and $x'$, hence with weight $x'$:

$$\Delta V=-\frac{q}{\epsilon}\int_0^L x\,n(x)\,dx. \tag{1}$$

The minus sign says that positive trapped charge lowers the required gate voltage. Poisson's equation is linear, so the same shift applies at any other fixed silicon surface potential, including the one at threshold.

Let $G$ be the number of pairs per volume and time that escape initial recombination. No holes enter from the gate, so when few are captured the hole flux obeys $dJ/dx=G$ with $J(0)=0$, giving $J=Gx$. This takes the transit time to be short compared with the exposure time $T$.

For trap density $N$ and hole-capture cross-section $\sigma$, with few traps filled, the capture rate per volume is $\sigma NJ$. Without tunnelling, $n=\sigma NGTx$, and (1) gives

$$|\Delta V|_0=\frac{q\sigma NGT}{\epsilon}\int_0^L x^2dx=\frac{q\sigma NGT\,L^3}{3\epsilon}. \tag{2}$$

The three powers of $L$ have separate origins. The number of surviving pairs per area is $GTL$. The number of trapped holes per area is $\sigma NGTL^2/2$, so the captured fraction is $\sigma NL/2$. The centroid of the trapped charge is $(L^3/3)/(L^2/2)=2L/3$. Therefore

$$|\Delta V|_0=\frac{q}{\epsilon}\,(GTL)\left(\frac{\sigma NL}{2}\right)\left(\frac{2L}{3}\right).$$

Smaller generation supplies one power of the thickness, not the whole advantage.

## How far electrons tunnel

An electron at energy $\varphi$ below the oxide conduction band has a wavefunction that varies as $e^{\pm\kappa z}$, where $z$ is the distance from the electrode and

$$\kappa=\frac{\sqrt{2m\varphi}}{\hbar},$$

with $m$ the tunnelling mass. A one-dimensional trap shows how this sets the transfer rate. Put a narrow attractive well at $z=d$, which makes the slope of $\psi$ jump by $-g\psi$. Between electrode and trap, $\psi=Ae^{\kappa z}+Be^{-\kappa z}$; beyond the trap, $\psi\propto e^{-\kappa z}$. An electron escaping into the electrode has $\psi\propto e^{-ikz}$ for $z<0$. With equal masses on both sides, matching value and slope at $z=0$ gives

$$\kappa(A-B)=-ik(A+B),\qquad \frac BA=\frac{\kappa+ik}{\kappa-ik}.$$

Define $\rho=(B/A)e^{-2\kappa d}$. The logarithmic slope is $\kappa(1-\rho)/(1+\rho)$ just before the trap and $-\kappa$ just after it. Their difference must be $-g$:

$$-\kappa-\kappa\frac{1-\rho}{1+\rho}=-\frac{2\kappa}{1+\rho}=-g,\qquad \kappa=\frac g2(1+\rho).$$

For an isolated trap $\rho=0$. To first order in the small $\rho$, $\kappa^2$ is multiplied by $1+2\rho$, so the energy becomes $-\varphi(1+2\rho)$. A state of complex energy $W$ loses probability at the rate $-2\,\mathrm{Im}\,W/\hbar$, which here is

$$\frac{4\varphi}{\hbar}\,\mathrm{Im}\,\rho=\frac{4\varphi}{\hbar}\,\frac{2\kappa k}{\kappa^2+k^2}\,e^{-2\kappa d}. \tag{3}$$

Capture from filled electrode states involves the same squared coupling and so has the same exponential. In a real trap, three-dimensional geometry and the energy given to lattice vibrations change the prefactor and can make it vary with distance. I neglect that variation beside the exponential, write the neutralisation rate as $\nu e^{-2\kappa z}$ with $\nu$ a constant parameter, and assume that each electrode has filled states from which the trap can be reached. With two electrodes,

$$r(x)=\nu\left[e^{-2\kappa x}+e^{-2\kappa(L-x)}\right].$$

Trapping and neutralisation now compete:

$$\frac{dn}{dt}=\sigma NGx-rn.$$

Multiplying by $e^{rt}$ turns this into $d(ne^{rt})/dt=\sigma NGx\,e^{rt}$. Starting from $n=0$,

$$n=\sigma NGxT\,s(rT),\qquad s(u)=\frac{1-e^{-u}}{u}. \tag{4}$$

Here $s$ is the surviving fraction. It is near one where $rT\ll1$ and near $1/(rT)$ where $rT\gg1$.

Near a single electrode, define the neutralised depth $X$ as the area under $1-s$. Put $u=\nu Te^{-2\kappa z}$, so $dz=-du/(2\kappa u)$, and let $U=\nu T$:

$$X=\frac1{2\kappa}\int_0^U\left[\frac1u-\frac{1-e^{-u}}{u^2}\right]du.$$

Start the integral at a small $\eta$ and integrate the second term by parts. The integral becomes

$$\ln\frac U\eta+\left[\frac{1-e^{-u}}u\right]_\eta^U-\int_\eta^U\frac{e^{-u}}u\,du.$$

For large $U$ and $\eta\to0$, the bracket tends to $-1$ and the last integral to $-\gamma-\ln\eta$, where $\gamma=0.577$ is Euler's constant. The logarithms of $\eta$ cancel:

$$X=\frac{\ln(\nu T)+\gamma-1}{2\kappa}. \tag{5}$$

The depth grows by $\ln10/(2\kappa)$ for each tenfold increase in exposure time.

## Two thickness regimes

The rate changes by a factor $e$ over a distance $1/(2\kappa)$. When this is small compared with $X$ and with the untouched width $L-2X$, the boundary may be treated as sharp. Holes then survive between $X$ and $L-X$:

$$|\Delta V|\simeq\frac{q\sigma NGT}{\epsilon}\int_X^{L-X}x^2dx=\frac{q\sigma NGT}{3\epsilon}\left[(L-X)^3-X^3\right]. \tag{6}$$

Dividing by (2), the surviving part of the shift is $(1-X/L)^3-(X/L)^3$. In a thick film this is approximately $1-3X/L$. The first-order loss comes from the silicon side, where hole flux and lever arm are both largest. The gate contributes only the term $(X/L)^3$.

When $L$ is well below $2X$, no untouched region remains. Trapping and neutralisation reach balance everywhere, with $n=\sigma NGx/r$. Put $x=L/2+y$; the two exponentials combine to $r=2\nu e^{-\kappa L}\cosh(2\kappa y)$, and

$$|\Delta V|\simeq\frac{q\sigma NG}{\epsilon}\frac{e^{\kappa L}}{2\nu}\int_{-\infty}^{\infty}\frac{(L/2+y)^2}{\cosh(2\kappa y)}\,dy.$$

The limits may be extended to infinity because $\kappa L\gg1$. The term linear in $y$ is odd and vanishes. For the others, expand $1/\cosh v=2\sum_{j\ge0}(-1)^je^{-(2j+1)v}$ for $v>0$. Integrating term by term over both signs of $v$ gives

$$\int\frac{dv}{\cosh v}=4\sum_j\frac{(-1)^j}{2j+1}=\pi,\qquad \int\frac{v^2dv}{\cosh v}=8\sum_j\frac{(-1)^j}{(2j+1)^3}=\frac{\pi^3}{4}.$$

With $v=2\kappa y$,

$$|\Delta V|\simeq\frac{q\sigma NG}{\epsilon}\frac{e^{\kappa L}}{2\nu}\left[\frac{\pi L^2}{8\kappa}+\frac{\pi^3}{32\kappa^3}\right]. \tag{7}$$

The exposure time has disappeared. In this regime the shift is proportional to dose rate and stops growing with dose.

## Numbers for a gamma-irradiated capacitor

Consider a thermal-oxide capacitor given 100 krad(SiO$_2$) at 10 rad/s, so $T=10^4$ s, at 1 MV/cm and 300 K. One rad deposits 0.01 J/kg. With density 2.2 g/cm$^3$ and about 17 eV per pair,

$$\frac{0.01\times2.2\times10^{-3}}{17\times1.602\times10^{-19}}=8.08\times10^{12}\ \text{pairs/cm}^3\text{ per rad}.$$

A rough surviving yield of 0.5 gives $G=4.04\times10^{13}$ cm$^{-3}$s$^{-1}$. For cobalt-60 gammas at this field the yield is nearer 0.7; with equation (4) that raises every shift in proportion and leaves their ratios unchanged. The other rough parameters are $N=10^{18}$ cm$^{-3}$, $\sigma=10^{-14}$ cm$^2$, $\varphi=3.1$ eV, $m=0.42$ electron masses, $\nu=10^{13}$ s$^{-1}$ and relative permittivity 3.9. They give $\kappa=5.85$ nm$^{-1}$ and

$$X=\frac{39.14+0.58-1}{11.69}=3.31\ \text{nm},\qquad 2X=6.62\ \text{nm}.$$

The depth advances by 0.20 nm per decade of time. Equation (2) gives the second column below. The third comes from inserting (4) into (1) and integrating numerically with the trapezoidal rule.

| $L$ (nm) | No tunnelling (mV) | With tunnelling (mV) |
|---:|---:|---:|
| 50 | 78.1 | 63.6 |
| 20 | 5.00 | 2.88 |
| 10 | 0.625 | 0.164 |
| 7 | 0.214 | 0.0088 |
| 6 | 0.135 | 0.000039 |

From 50 to 10 nm the shift falls by a factor of 387. Generated charge, captured fraction and lever arm contribute a factor of 5 each, or 125 together. Tunnelling contributes the remaining 3.1, because the surviving part drops from 0.81 to 0.26. With uniform traps, then, tunnelling helps in this range, but geometry does most of the work.

By 6 nm the order is reversed: relative to 50 nm, geometry gives a factor of about 580 and tunnelling about 2800. At 5 nm, $e^{\kappa L}/(2\nu)$ is about 0.25 s: a hole trapped in the middle is neutralised far sooner than the exposure ends. Equation (7) gives 0.078 nV, against 78 µV without tunnelling. The numerical integral gives the same 0.078 nV after $10^3$ s and after $10^4$ s, as expected when the shift no longer accumulates.

That residual is not a prediction of a device's total shift. It corresponds to about 670 trapped holes per cm$^2$, or $7\times10^{-6}$ on average under a 1 µm$^2$ gate. Holes still in transit can matter more. If they cross at uniform speed in time $t_h$, their density is $Gxt_h/L$ and their shift is $qGt_hL^2/(3\epsilon)$. This ignores tunnelling into the moving holes, so it is an upper estimate. A deliberately slow $t_h=1$ s gives at most 1.6 µV at 5 nm, and much less if moving holes are neutralised as readily as trapped ones, since even in the middle of the film that takes only about 0.25 s. At 50 nm the estimate is 0.16 mV, small beside 63.6 mV.

## Which electrode does the work?

Keeping one exponential in $r$ separates the electrodes. At 10 nm, the gate alone lowers the shift from 0.625 to 0.602 mV, while the silicon alone lowers it to 0.187 mV. At 5 nm, the gate alone leaves 55 µV and the silicon alone leaves 3.1 µV. The collapse to 0.078 nV needs both, since neither reaches across the whole film.

Reversing the gate bias changes this balance. At the same field strength, holes drift to the gate, their flux is $G(L-x)$, and the integral in (2) becomes $\int_0^Lx(L-x)dx=L^3/6$. The bare shift is halved but keeps its cubic law. With sharp boundaries,

$$\int_X^{L-X}x(L-x)\,dx=\frac{L^3}{6}-LX^2+\frac{2X^3}{3}.$$

The integrand is symmetric, so with equal barriers the two electrodes now remove equal amounts. At 10 nm the surviving part is $1-6(0.331)^2+4(0.331)^3=0.49$, leaving about 0.15 mV. A negative gate, however, drives conduction electrons away from the silicon surface. If electrons must then come from the silicon valence band, over a barrier of roughly 4.3 eV, the silicon removes less than the gate and the surviving part is 0.55.

The location of the traps matters too. Suppose that they form a thin layer with $M$ traps per area at distance $d$ from the silicon, under positive bias. The flux there is $G(L-d)$ and the lever arm is $L-d$, so

$$|\Delta V|_0=\frac{q\sigma MGT(L-d)^2}{\epsilon}.$$

For $L\gg d$ the law is nearly quadratic; when $L$ is only a few times $d$, the shift falls more steeply with decreasing thickness. For $d=2$ nm, (4) gives a survival of $1.4\times10^{-7}$ in both 50 nm and 20 nm films. Silicon empties this layer equally well in both, so tunnelling gives the thinner film no relative advantage. For $d=4$ nm, survival is 0.9998 at 50 nm but 0.017 at 7 nm, where the gate is only 3 nm from the layer. Here the nearby gate makes the difference.

## How far the numbers can be trusted

Equation (4) neglects trap filling, the loss of holes from the flux, and the capture of drifting electrons by trapped holes. I restored all three by stepping the trap occupation in time together with both carrier fluxes, using a rough electron-capture cross-section of $10^{-13}$ cm$^2$. The 50 nm shift fell by 5% relative to the simpler model. This figure depends on the cross-section: with $10^{-12}$ cm$^2$ the fall is 25%. Without tunnelling, that film holds $5.0\times10^{10}$ trapped holes per cm$^2$. Their field, at most $q$ times this density divided by $\epsilon$, is 0.023 MV/cm, about 2% of the applied field.

The applied field also tilts the tunnelling barrier. Replace $2\kappa z$ by $2\int_0^z\kappa(z')dz'$ with the local barrier height. The sign of the change depends on what fixes the electron energy. If it lies $\varphi$ below the oxide band edge at the electrode, the field lowers the barrier for electrons from silicon and raises it for those from the gate, and the depths become 3.41 nm from silicon and 3.23 nm from the gate. If instead the trap level lies $\varphi$ below the local band edge, as for the well behind (3), the level tilts with the band and the two depths exchange. Either way their sum hardly moves, and the surviving part at 10 nm becomes 0.25 or 0.27 instead of 0.26.

The barrier and prefactor are less certain. A 4.3 eV barrier, roughly that for electrons from the silicon valence band, gives $X=2.81$ nm. The elastic prefactor in (3), with the electrode band bottom 2 eV below the trap level so that $k^2/\kappa^2=2/3.1$, is $1.8\times10^{16}$ s$^{-1}$ and gives $X=3.96$ nm. Between these cases the collapse thickness $2X$ runs from 5.6 to 7.9 nm, and by (6) the surviving part at 10 nm runs from 0.35 to 0.16. These are not bounds, because the tunnelling mass is uncertain too. A mass of 0.30 alone gives $2X=7.8$ nm. Together with the elastic prefactor it gives 9.4 nm and a surviving part of 0.05 at 10 nm; tunnelling then contributes a factor of 15 between 50 and 10 nm, still below the 125 from geometry.

Thermal emission is slow for deep traps. A rough depth of 1.2 eV and the same attempt rate give $e^{1.2\,\mathrm{eV}/k_BT_0}/\nu=1.4\times10^7$ s at $T_0=300$ K, much longer than the exposure. Shallower traps or higher temperatures can break this assumption. The field is about a tenth of a rough 10 MV/cm breakdown field.

In real thermal oxides uniform trapping is often a poor assumption: hole traps tend to gather within a few nanometres of the silicon. Put all $NL=5\times10^{12}$ traps per cm$^2$ of the 50 nm film 4 nm from the silicon, and its shift without tunnelling becomes $3(46/50)^2\times78.1=198$ mV. With the main parameters tunnelling removes almost none of this, leaving about three times the 63.6 mV found with uniform traps. With the larger elastic prefactor, for which $X=3.96$ nm, it removes about a third. Put them at 2 nm and tunnelling removes nearly all of it. Trap density also depends strongly on processing, and the shift scales with it while capture is weak.

The yield was held at 0.5 for every thickness. In a film of a few nanometres a carrier may reach an electrode before initial recombination is complete, and this model does not size that change. Nor does a thin gate oxide protect a whole circuit: thick isolation oxides beside the transistor have $L\gg2X$ and can still accumulate charge. The strong suppression applies to trapped holes in films thinner than $2X$, with electrons available from both sides and enough time for them to tunnel.
